\section*{Why does the interband $T^2$ resistivity saturate away from compensation?}

\subsection*{Question}

I am modelling a two-dimensional semimetal in a HgTe quantum well, where a gate sets the electron density $n$ and the hole density $p$. Each band loses momentum to disorder, with times $\tau_e$ and $\tau_h$. I also include a friction between the bands: a force per area $np\,\xi$ times their relative drift velocity, with $\xi\propto T^2$.

For $n=p$ my sheet resistivity is $\rho_0+AT^2$. For $n\neq p$ it stops growing when $\xi$ is large. Electron-hole collisions conserve the total momentum, so why do they give a resistivity at all? Where does the $T^2$ come from, and what fixes the value at which the growth ends?

\subsection*{Answer}

Friction damps the relative motion of the two bands and leaves their common motion alone. At $n=p$ a common drift carries no current, so the whole current is damped by friction. At $n\neq p$ a common drift carries current, and disorder alone damps it. That sets the ceiling
\begin{equation}
\rho_\infty=\frac{n m_e/\tau_e+p\,m_h/\tau_h}{e^2(n-p)^2}.
\end{equation}

\subsubsection*{Premises}

\begin{itemize}
\item The system is uniform and steady, in a weak electric field $E$ and no magnetic field. Electrons carry charge $-e$ and holes $+e$, with $e>0$. Velocities are positive along the field.
\item Both bands are isotropic and parabolic, with positive masses $m_e,m_h$ and degeneracies $g_e,g_h$ (spin times valleys). Wavevectors are measured from the centre of the respective valley.
\item The occupation of each band is a Fermi function displaced by its drift velocity, $v_e$ or $v_h$. Disorder removes momentum per area at the rates $n m_e v_e/\tau_e$ and $p\,m_h v_h/\tau_h$, with times independent of $T$, and moves no carriers between the bands.
\item Electron-hole collisions keep each carrier in its band, valley and spin state and conserve the total wavevector (no umklapp). They follow Fermi's golden rule with a constant matrix element $U/L^2$, where $L^2$ is the area. Collisions among electrons, or among holes, conserve the momentum of that species.
\item The thermal energy $k_BT$ is small against both Fermi energies. The Fermi wavevectors $k_e=\sqrt{4\pi n/g_e}$ and $k_h=\sqrt{4\pi p/g_h}$ differ by much more than their thermal smearing.
\end{itemize}

\subsubsection*{Step 1: friction depends on the relative velocity}

Consider a collision that takes an electron from $\mathbf k$ to $\mathbf k+\mathbf q$ and a hole from $\mathbf k'$ to $\mathbf k'-\mathbf q$. With occupations $f$ for electrons and $h$ for holes, its rate is
\begin{equation}
R=\frac{2\pi}{\hbar}\frac{U^2}{L^4}\,f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})\,h_{\mathbf k'}(1-h_{\mathbf k'-\mathbf q})\,\delta(\varepsilon_{\mathbf k}+\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k'-\mathbf q}).
\end{equation}
The displaced Fermi function obeys $f_{\mathbf k}/(1-f_{\mathbf k})=\exp[-(\varepsilon_{\mathbf k}-\hbar\mathbf k\cdot\mathbf v_e-\mu_e)/k_BT]$, and the holes obey the same relation with $\mathbf v_h$ and $\mu_h$. In the ratio of $R$ to the rate $R_{\rm rev}$ of the reverse collision, the energies cancel by energy conservation and the chemical potentials cancel because each species keeps its number:
\begin{equation}
\frac{R}{R_{\rm rev}}=\exp\!\left[-\frac{\hbar\mathbf q\cdot(\mathbf v_e-\mathbf v_h)}{k_BT}\right].
\end{equation}
To first order in the drift, $R-R_{\rm rev}=-R_0\,\hbar\mathbf q\cdot(\mathbf v_e-\mathbf v_h)/k_BT$, where $R_0$ is the equilibrium rate.

The electrons gain $\hbar\mathbf q$ in the forward collision and lose it in the reverse one. Summing over all collisions counts each such pair twice, so the force per area on the electrons is
\begin{equation}
\mathbf F=\frac{1}{2L^2}\sum_{\mathbf k,\mathbf k',\mathbf q}\hbar\mathbf q\,(R-R_{\rm rev})=-np\,\xi\,(\mathbf v_e-\mathbf v_h).
\end{equation}
In an isotropic system the average of $\mathbf q(\mathbf q\cdot\mathbf u)$ over directions in the plane is $q^2\mathbf u/2$. Hence
\begin{equation}\label{eq:xidef}
np\,\xi=\frac{\hbar^2}{4k_BT\,L^2}\sum_{\mathbf k,\mathbf k',\mathbf q}q^2R_0 .
\end{equation}
Every term is positive, so $\xi>0$. Conservation of momentum puts the opposite force on the holes.

\subsubsection*{Step 2: why $\xi\propto T^2$}

Let the electron gain energy $w$, which the hole loses. Integrating the electron occupations over the initial energy gives
\begin{equation}
\int d\varepsilon\,f(\varepsilon)\,[1-f(\varepsilon+w)]=\frac{w}{1-e^{-w/k_BT}},
\end{equation}
because the integrand equals $[f(\varepsilon)-f(\varepsilon+w)]/(1-e^{-w/k_BT})$ and the difference of the two Fermi functions integrates to $w$. The holes give the same expression with $w\to-w$. The product of the two is $w^2/[4\sinh^2(w/2k_BT)]$, and
\begin{equation}\label{eq:energy}
\int_{-\infty}^{\infty}\frac{w^2\,dw}{4\sinh^2(w/2k_BT)}=\frac{2\pi^2}{3}(k_BT)^3 .
\end{equation}
This follows from $1/[4\sinh^2(x/2)]=\sum_{j\ge1}j\,e^{-jx}$ for $x>0$: the half-line integral of $x^2$ times this series is $\sum_j 2/j^2=\pi^2/3$, and the integrand is even.

Three powers of $T$ from \eqref{eq:energy} and one inverse power from \eqref{eq:xidef} leave $T^2$, provided the remaining sum over wavevectors is finite at low temperature. To check this, count the states that lie on the Fermi circle both before and after a transfer $q$. For species $s$,
\begin{equation}\label{eq:Z}
\begin{aligned}
Z_s(q)&=\frac{g_s}{4\pi^2}\int d^2k\;\delta(\varepsilon_{\mathbf k}-\varepsilon_{F,s})\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k})\\
&=\frac{g_s m_s^2}{2\pi^2\hbar^4k_s\,q\sqrt{1-q^2/4k_s^2}},\qquad q<2k_s .
\end{aligned}
\end{equation}
The radial integral gives $m_s/\hbar^2$. The angular one has two zeros at $\cos\theta=-q/2k_s$, each contributing $m_s/(\hbar^2k_sq|\sin\theta|)$.

Equation \eqref{eq:xidef} then becomes
\begin{equation}
np\,\xi=\frac{\hbar^2}{4k_BT}\,\frac{2\pi U^2}{\hbar}\,\frac{2\pi^2}{3}(k_BT)^3\int_0^{2k_<}\frac{q\,dq}{2\pi}\,q^2Z_e(q)Z_h(q),
\end{equation}
where $k_<$ and $k_>$ are the smaller and larger of $k_e,k_h$. The integrand is proportional to $q$ at small $q$, so the region $q\lesssim k_BT/\hbar v_F$, where $w$ may not be dropped in $Z_s$, has vanishing weight as $T\to0$. At the upper end the singularity is an integrable inverse square root because $k_e\neq k_h$.

With $r=k_</k_>$ and $s=\sqrt{1-q^2/4k_<^2}$,
\begin{equation}
\int_0^{2k_<}\frac{q\,dq}{\sqrt{(1-q^2/4k_e^2)(1-q^2/4k_h^2)}}=4k_<^2\int_0^1\frac{ds}{\sqrt{1-r^2+r^2s^2}}=\frac{4k_<^2}{r}\,\operatorname{artanh}r .
\end{equation}
Since $k_ek_h=k_<^2/r$, the wavevectors outside the inverse hyperbolic tangent cancel:
\begin{equation}\label{eq:xi}
\xi=\lambda T^2,\qquad \lambda=\frac{g_eg_h\,m_e^2m_h^2\,U^2k_B^2}{6\pi^2\hbar^7\,np}\,\operatorname{artanh}r .
\end{equation}
The coefficient diverges for $r\to1$, which is why the premises require unequal Fermi circles. At $n=p$ they are unequal if $g_e\neq g_h$.

\subsubsection*{Step 3: force balance and resistivity}

Write $\alpha_e=m_e/\tau_e$ and $\alpha_h=m_h/\tau_h$. In the steady state the forces on each species add to zero. Dividing by the density of that species gives
\begin{equation}\label{eq:balance}
\begin{aligned}
-eE&=\alpha_ev_e+p\,\xi\,(v_e-v_h),\\
+eE&=\alpha_hv_h+n\,\xi\,(v_h-v_e).
\end{aligned}
\end{equation}
The determinant of this linear system is
\begin{equation}
\Delta=(\alpha_e+p\xi)(\alpha_h+n\xi)-np\,\xi^2=\alpha_e\alpha_h+\xi(n\alpha_e+p\alpha_h),
\end{equation}
and Cramer's rule gives
\begin{equation}\label{eq:vel}
v_e=-eE\,\frac{\alpha_h+(n-p)\xi}{\Delta},\qquad v_h=eE\,\frac{\alpha_e-(n-p)\xi}{\Delta}.
\end{equation}
The current density is $J=e(pv_h-nv_e)$. Its friction terms combine to $-p(n-p)\xi+n(n-p)\xi=(n-p)^2\xi$, so $\rho=E/J$ is
\begin{equation}\label{eq:rho}
\rho=\frac{\alpha_e\alpha_h+\xi\,(n\alpha_e+p\alpha_h)}{e^2\left[n\alpha_h+p\alpha_e+\xi\,(n-p)^2\right]} .
\end{equation}

\subsubsection*{Step 4: the compensated case}

For $n=p$ the friction term in the denominator vanishes, and the factor $n(\alpha_e+\alpha_h)$ cancels from the friction part:
\begin{equation}\label{eq:comp}
\rho=\frac{\alpha_e\alpha_h}{e^2n(\alpha_e+\alpha_h)}+\frac{\xi}{e^2}=\rho_0+AT^2,\qquad A=\frac{\lambda}{e^2}.
\end{equation}
Here $J=en(v_h-v_e)$, so the current is proportional to the very velocity difference that friction damps. Momentum is still conserved in each collision: the field pushes the two species in opposite directions with equal total force, and friction balances one push against the other. The rise therefore does not saturate within the premises.

\subsubsection*{Step 5: the uncompensated case}

For $n\neq p$, let $\xi\to\infty$ in \eqref{eq:vel} and \eqref{eq:rho}:
\begin{equation}\label{eq:sat}
v_e,\,v_h\to-\frac{(n-p)\,eE}{n\alpha_e+p\alpha_h},\qquad \rho\to\rho_\infty=\frac{n\alpha_e+p\alpha_h}{e^2(n-p)^2}.
\end{equation}
Both species drift together, in the direction in which the field pushes the majority, so the minority is dragged against its own electric force. The same limit follows from total momentum. Multiply the two lines of \eqref{eq:balance} by $n$ and $p$ and add them. Friction cancels, and for a common velocity $v$ the sum reads $-(n-p)eE=(n\alpha_e+p\alpha_h)v$. With $J=-e(n-p)v$ this is \eqref{eq:sat}.

To see the approach to the ceiling, define
\begin{equation}
\xi_s=\frac{n\alpha_h+p\alpha_e}{(n-p)^2},\qquad T_s=\sqrt{\xi_s/\lambda}.
\end{equation}
Dividing numerator and denominator of \eqref{eq:rho} by $n\alpha_h+p\alpha_e$ gives
\begin{equation}\label{eq:cross}
\rho(T)=\rho_0+(\rho_\infty-\rho_0)\,\frac{T^2}{T^2+T_s^2},\qquad \rho_0=\frac{\alpha_e\alpha_h}{e^2(n\alpha_h+p\alpha_e)},
\end{equation}
with the total rise
\begin{equation}\label{eq:rise}
\rho_\infty-\rho_0=\frac{np\,(\alpha_e+\alpha_h)^2}{e^2(n-p)^2(n\alpha_h+p\alpha_e)}>0 .
\end{equation}
The resistivity thus starts as $T^2$, has made half of its rise at $T_s$, and levels off above it. As $n\to p$ both $T_s$ and the ceiling go to infinity, while the initial slope $(\rho_\infty-\rho_0)/T_s^2$ tends to $\lambda/e^2$, in agreement with \eqref{eq:comp}. To follow the $T^2$ law all the way to the ceiling, $T_s$ must lie well below both Fermi temperatures.

\subsubsection*{Numerical illustration}

Take a model of a gate-tuned HgTe-well semimetal with these assumed parameters: masses of 0.03 (electrons) and 0.15 (holes) free-electron masses, degeneracies $g_e=$ 2 and $g_h=$ 4, and disorder times $\tau_e=\tau_h=$ 10 ps. The coupling is also assumed: $U$ times the total density of states $(g_em_e+g_hm_h)/2\pi\hbar^2$ equals 1.

\emph{Compensated gate setting.} With $n=p=$ 3 × 10¹¹ cm$^{-2}$, equations \eqref{eq:xi} and \eqref{eq:comp} give $\rho_0=$ 29.6 $\Omega$ and $A=$ 0.128 $\Omega/$K$^2$. At 4 K the friction part is 2.04 $\Omega$.

\emph{Hole-rich gate setting.} With $n=$ 10¹¹ cm$^{-2}$ and $p=$ 10¹² cm$^{-2}$, the limits are $\rho_0=$ 35.5 $\Omega$ and $\rho_\infty=$ 67.0 $\Omega$, and the half-rise temperature is $T_s=$ 17.7 K. Equations \eqref{eq:vel} and \eqref{eq:rho} give:

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $\xi/e^2$ ($\Omega$) & $\rho$ ($\Omega$) & share of rise (\%) & $v_e/v_h$\\
\hline
5 & 1.57 & 37.8 & 7.36 & −4.30\\
10 & 6.27 & 43.1 & 24.1 & −2.92\\
15 & 14.1 & 48.6 & 41.7 & −1.74
\end{tabular}
\end{center}

Without friction the velocity ratio would be $-\alpha_h/\alpha_e=$ −5.00, and in the ceiling limit it is $+1$. At 15 K the electrons still move against the holes, and less than half of the rise has been made. The thermal energy there is 0.16 of the electron Fermi energy and 0.16 of the hole Fermi energy. In this model the bending away from $T^2$ therefore sets in while both bands are degenerate, and $\rho_\infty=$ 67.0 $\Omega$ is the ceiling toward which the resistivity bends.